**Dipole step of hydrogen-terminated Si(111)**

The program evaluates the unscreened step V₀ = e f d N/ε₀, where f is the Hannay–Smyth ionic character, d the Si–H bond length and N the bond density. It obtains 1.087 V. The potential falls outward because hydrogen, the more electronegative atom on the Pauling scale, is assigned the negative charge. The program doesn't test this assignment or the size of the real dipole. Density-functional runs on small silane clusters give smaller dipole changes on adding the hydrogen, and their sign varies with the cluster, so 1.087 V is a model estimate and not an established value for the surface. It asserts the bond count in a constructed crystal, and the electrostatic step that the assigned charges produce, from a direct sum over them. It also asserts the ripple decay length, the dipole lattice sum and the depolarization factor, the last against coupled dipole equations on a finite patch. Further assertions cover the thermal bending average for a rigidly turning dipole and the agreement of the ionicity formula with rough hydrogen-halide data. The formula was itself fitted to hydrogen halides, so this agreement is no independent evidence for Si–H. For model polarizability volumes of 0.001 and 0.003 nm³, depolarization by the neighbouring dipoles alone, without the response of the silicon, lowers the step to 0.91 and 0.69 V. The choice of ionicity formula matters more: Pauling's own formula gives an unscreened step of 0.47 V.

## Program and output

```python
# Result under test: the uncoupled Si-H dipole layer on Si(111)-(1x1):H gives
#   V0 = e f d N / eps0, about 1.1 V. The potential falls outward because
#   H is assigned the negative charge; that assignment is an input.
# f: ionic character (Hannay-Smyth), d: bond length, N: bonds per area,
# a: cubic lattice constant, s: spacing of the triangular surface net,
# alpha: polarizability volume of a bond, S: sum of 1/r^3 on the unit net.
# Lengths are in nm, potentials in V, energies in eV.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.special import zeta

E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9              # V nm
DEBYE_PER_E_NM = const.e * 1e-9 / (1e-21 / const.c)
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]


def hannay_smyth(difference):
    return 0.16 * abs(difference) + 0.035 * difference**2


def pauling_ionicity(difference):
    return 1.0 - np.exp(-difference**2 / 4.0)


def triangular_net(radius, spacing):
    """Sites of a triangular net inside a disc centred on a site."""
    m = int(radius / (spacing * np.sqrt(3) / 2)) + 2
    i, j = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1))
    # Each row is shifted back so that the array covers the whole disc.
    x = spacing * (i + 0.5 * (j % 2)).ravel()
    y = spacing * (np.sqrt(3) / 2 * j).ravel()
    inside = x**2 + y**2 <= radius**2
    return x[inside], y[inside]


# Inputs: Pauling scale values and rough typical data for Si(111):H
chi_h, chi_si = 2.20, 1.90
a, d = 0.543, 0.15
temperature, bend_quantum = 300.0, 0.080
alphas = (0.001, 0.003)

# Derived chain
delta = chi_h - chi_si
f = hannay_smyth(delta)
density = 4 / (np.sqrt(3) * a**2)
s = a / np.sqrt(2)
dipole = f * d
step = E_OVER_EPS0 * dipole * density
assert round(step, 1) == 1.1

# Test: count broken bonds of a built diamond crystal, coordinates in a/4
bonds = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
edge1, edge2 = np.array([8, -8, 0]), np.array([0, 8, -8])
broken, bare_atoms = [], 0
for x in range(-12, 13):
    for y in range(-12, 13):
        for z in range(-12, 13):
            h = x + y + z
            if h > 0 or h < -8:
                continue
            even = x % 2 == 0 and y % 2 == 0 and z % 2 == 0
            odd = x % 2 == 1 and y % 2 == 1 and z % 2 == 1
            if even and h % 4 == 0:
                sign = 1
            elif odd and (h - 3) % 4 == 0:
                sign = -1
            else:
                continue
            u, v = (x - h / 3) / 8, -(z - h / 3) / 8
            if not (-1e-9 <= u < 1 - 1e-9 and -1e-9 <= v < 1 - 1e-9):
                continue
            cut = [sign * b for b in bonds if h + sign * b.sum() > 0]
            broken.extend(cut)
            bare_atoms += len(cut) > 0
cell_area = np.linalg.norm(np.cross(edge1, edge2)) * (a / 4)**2
counted_density = len(broken) / cell_area
assert len(broken) == bare_atoms
assert all(np.array_equal(b, [1, 1, 1]) for b in broken)
assert abs(counted_density / density - 1) < 1e-10

# Test: step from the assigned point charges, extrapolated in radius
def disc_potential_change(radius, x0, y0, height=1.5):
    x, y = triangular_net(radius, s)
    rho2 = (x - x0)**2 + (y - y0)**2

    def potential(z):
        hydrogen = -f / np.sqrt(rho2 + (z - d / 2)**2)
        silicon = f / np.sqrt(rho2 + (z + d / 2)**2)
        return E_OVER_EPS0 / (4 * np.pi) * np.sum(hydrogen + silicon)
    return potential(height) - potential(-height)


coulomb_changes = []
for x0, y0 in ((0.0, 0.0), (s / 2, s / (2 * np.sqrt(3)))):
    change = (2 * disc_potential_change(160.0, x0, y0)
              - disc_potential_change(80.0, x0, y0))
    coulomb_changes.append(change)
    assert abs(change + step) < 2e-3 * step
ripple_length = np.sqrt(3) * s / (4 * np.pi)

# Test: the ripple above the layer decays with the stated length
def ripple(height):
    x, y = triangular_net(40.0, s)
    values = []
    for x0, y0 in ((0.0, 0.0), (s / 2, s / (2 * np.sqrt(3)))):
        rho2 = (x - x0)**2 + (y - y0)**2
        values.append(np.sum(1 / np.sqrt(rho2 + (height + d / 2)**2)
                             - 1 / np.sqrt(rho2 + (height - d / 2)**2)))
    return abs(values[0] - values[1])


measured_length = 0.1 / np.log(ripple(0.40) / ripple(0.50))
assert abs(measured_length / ripple_length - 1) < 0.03

# Test: lattice sum, directly with continuum tail and by zeta functions
x, y = triangular_net(400.0, 1.0)
r = np.hypot(x, y)
r = r[r > 0.5]
tail = 2 * np.pi * (2 / np.sqrt(3)) / 400.0
sum_direct = np.sum(r**-3) + tail
l_series = 3**-1.5 * (zeta(1.5, 1 / 3) - zeta(1.5, 2 / 3))
lattice_sum = 6 * zeta(1.5) * l_series
assert abs(sum_direct / lattice_sum - 1) < 1e-4
ratio_d = d / s
sum_extended = np.sum(2 * (1 / r - 1 / np.sqrt(r**2 + ratio_d**2)))
sum_extended = sum_extended / ratio_d**2 + tail
length_factor = sum_extended / lattice_sum
assert 0.8 < length_factor < 1.0

# Test: depolarization factor from coupled dipole equations on a patch
factors = [1 + alpha * lattice_sum / s**3 for alpha in alphas]
px, py = triangular_net(25.0, 1.0)
separation = np.hypot(px[:, None] - px, py[:, None] - py)
np.fill_diagonal(separation, np.inf)
centre = np.argmin(np.hypot(px, py))
patch_ratios = []
for alpha, factor in zip(alphas, factors):
    matrix = np.eye(len(px)) + alpha / s**3 * separation**-3
    ratio = np.linalg.solve(matrix, np.ones(len(px)))[centre]
    patch_ratios.append(ratio)
    # The finite patch lacks a few per cent of the opposing field.
    assert abs(ratio * factor - 1) < 0.02

# Test: ionicity formula against rough hydrogen-halide data
# name: (electronegativity, rough dipole in debye, rough length in nm)
halides = {"HF": (3.98, 1.8, 0.092), "HCl": (3.16, 1.1, 0.13),
           "HBr": (2.96, 0.83, 0.14), "HI": (2.66, 0.45, 0.16)}
rows = []
for name, (chi, moment, length) in halides.items():
    rows.append((name, moment / (DEBYE_PER_E_NM * length),
                 hannay_smyth(chi - chi_h), pauling_ionicity(chi - chi_h)))
observed, hs, pa = (np.array([row[k] for row in rows]) for k in (1, 2, 3))
rms_hs = np.sqrt(np.mean((hs - observed)**2))
rms_pa = np.sqrt(np.mean((pa - observed)**2))
assert np.max(abs(hs - observed)) < 0.03 and rms_hs < rms_pa

# Test: thermal mean square of an oscillator by diagonalization
thermal = const.k * temperature / const.e
coth = 1 / np.tanh(bend_quantum / (2 * thermal))
grid = np.linspace(-9, 9, 601)
h = grid[1] - grid[0]
levels, states = eigh_tridiagonal(1 / h**2 + grid**2 / 2,
                                  np.full(600, -0.5 / h**2))
weights = np.exp(-(levels - levels[0]) * bend_quantum / thermal)
mean_square = np.sum(weights * (grid**2 @ states**2)) / weights.sum()
assert abs(mean_square / (0.5 * coth) - 1) < 1e-3
mass_h = const.m_p + const.m_e
rotor = const.hbar**2 / (mass_h * (d * 1e-9)**2) / const.e
bend_loss = rotor / (2 * bend_quantum) * coth
# Independent average of cos(theta) over the two Gaussian bending angles
sigma2 = rotor / bend_quantum * mean_square
theta = np.linspace(0, 12 * np.sqrt(sigma2), 20001)
gauss = theta * np.exp(-theta**2 / (2 * sigma2))
loss_numeric = 1 - np.sum(gauss * np.cos(theta)) / np.sum(gauss)
assert abs(loss_numeric / bend_loss - 1) < 0.02

scale = step / f                                           # V per unit f
print(f"Pauling electronegativity H, Si: {chi_h:.2f}, {chi_si:.2f}")
print(f"Difference D: {delta:.2f}")
print(f"Linear, quadratic part of f: {0.16*delta:.4f}, {0.035*delta**2:.5f}")
print(f"Ionic character f: {f:.4f}")
print(f"Lattice constant a: {a:.3f} nm; bond length d: {d:.2f} nm")
print(f"Surface net spacing s: {s:.4f} nm")
print(f"Bond density N: {density:.3f} nm^-2 = {density*1e14:.3e} cm^-2")
print(f"Broken bonds counted: {len(broken)} on {cell_area:.4f} nm^2")
print(f"Bond dipole p0: {dipole:.5f} e nm = {dipole*DEBYE_PER_E_NM:.3f} D")
print(f"e/eps0: {E_OVER_EPS0:.3f} V nm")
print(f"Unscreened step V0: {step:.3f} V (e V0 = {step/HARTREE_EV:.4f} Ha)")
print(f"Mean field inside layer: {step/d*10:.1f} MV/cm")
print(f"Coulomb sum, outside minus inside, above H: "
      f"{coulomb_changes[0]:.4f} V")
print(f"Coulomb sum, outside minus inside, hollow: "
      f"{coulomb_changes[1]:.4f} V")
print(f"Ripple decay length, formula: {ripple_length:.4f} nm")
print(f"Ripple decay length, from charges: {measured_length:.4f} nm")
print(f"Lattice sum S, zeta form: {lattice_sum:.4f}; direct: {sum_direct:.4f}")
for alpha, factor, ratio in zip(alphas, factors, patch_ratios):
    print(f"alpha {alpha:.3f} nm^3: divisor {factor:.3f}, "
          f"step {step/factor:.2f} V")
    print(f"  p/p0 formula {1/factor:.4f}, coupled patch {ratio:.4f}")
print(f"Dipoles in coupled patch: {len(px)}")
print(f"Opposing field, finite-length over point dipoles: {length_factor:.3f}")
for name, rough, value_hs, value_pa in rows:
    print(f"{name} ionic character: rough data {rough:.2f}, "
          f"H-S {value_hs:.3f}, Pauling {value_pa:.3f}")
print(f"RMS deviation: H-S {rms_hs:.3f}, Pauling {rms_pa:.3f}")
print(f"H-S RMS deviation as a step: {scale*rms_hs:.2f} V")
print(f"Si-H ionic character, Pauling formula: {pauling_ionicity(delta):.4f}")
print(f"Step with Pauling formula: {scale*pauling_ionicity(delta):.2f} V")
for shifted in (delta - 0.05, delta + 0.05):
    print(f"Step for D = {shifted:.2f}: {scale*hannay_smyth(shifted):.2f} V")
print(f"Temperature: {temperature:.0f} K; bending quantum: "
      f"{bend_quantum*1000:.0f} meV")
print(f"hbar^2/(m d^2): {rotor*1000:.3f} meV; coth factor: {coth:.3f}")
print(f"Loss of normal dipole by bending, if rigid: {100*bend_loss:.2f} %")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Pauling electronegativity H, Si: 2.20, 1.90
Difference D: 0.30
Linear, quadratic part of f: 0.0480, 0.00315
Ionic character f: 0.0512
Lattice constant a: 0.543 nm; bond length d: 0.15 nm
Surface net spacing s: 0.3840 nm
Bond density N: 7.832 nm^-2 = 7.832e+14 cm^-2
Broken bonds counted: 16 on 2.0428 nm^2
Bond dipole p0: 0.00767 e nm = 0.369 D
e/eps0: 18.095 V nm
Unscreened step V0: 1.087 V (e V0 = 0.0400 Ha)
Mean field inside layer: 72.5 MV/cm
Coulomb sum, outside minus inside, above H: -1.0874 V
Coulomb sum, outside minus inside, hollow: -1.0874 V
Ripple decay length, formula: 0.0529 nm
Ripple decay length, from charges: 0.0529 nm
Lattice sum S, zeta form: 11.0342; direct: 11.0342
alpha 0.001 nm^3: divisor 1.195, step 0.91 V
  p/p0 formula 0.8369, coupled patch 0.8404
alpha 0.003 nm^3: divisor 1.585, step 0.69 V
  p/p0 formula 0.6310, coupled patch 0.6371
Dipoles in coupled patch: 2263
Opposing field, finite-length over point dipoles: 0.937
HF ionic character: rough data 0.41, H-S 0.396, Pauling 0.547
HCl ionic character: rough data 0.18, H-S 0.186, Pauling 0.206
HBr ionic character: rough data 0.12, H-S 0.142, Pauling 0.134
HI ionic character: rough data 0.06, H-S 0.081, Pauling 0.052
RMS deviation: H-S 0.016, Pauling 0.072
H-S RMS deviation as a step: 0.35 V
Si-H ionic character, Pauling formula: 0.0222
Step with Pauling formula: 0.47 V
Step for D = 0.25: 0.90 V
Step for D = 0.35: 1.28 V
Temperature: 300 K; bending quantum: 80 meV
hbar^2/(m d^2): 1.843 meV; coth factor: 1.095
Loss of normal dipole by bending, if rigid: 1.26 %
ALL CHECKS PASSED
```
